# Quantum-Jump Monte Carlo for a Driven Two-Level Atom: verification in Python

```python
"""Quantum-jump Monte Carlo for a driven, decaying two-level atom.

Result under test: the average of |psi><psi| over quantum-jump trajectories
equals the master-equation density matrix rho(t), and the rms error of the
excited population averaged over N trajectories is sigma/sqrt(N).

Symbols (hbar = 1, time in units of 1/Gamma, basis order e, g):
  gamma  decay rate             omega  Rabi frequency
  delta  laser minus atomic frequency
  H = -delta |e><e| + omega/2 (|e><g| + |g><e|),  C = sqrt(gamma) |g><e|
  H_eff = H - i C^dagger C / 2 generates the evolution without jumps
  S(tau) = squared norm after evolution without jumps = survival probability
  sigma  standard deviation of the excited population between trajectories
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm

gamma, omega, delta = 1.0, 2.0, 0.5
H = np.array([[-delta, omega / 2], [omega / 2, 0]], dtype=complex)
C = np.array([[0, 0], [np.sqrt(gamma), 0]], dtype=complex)
CdC = C.conj().T @ C
H_eff = H - 0.5j * CdC
ground = np.array([0, 1], dtype=complex)
eigenvalues, eigenvectors = np.linalg.eig(H_eff)
inverse_vectors = np.linalg.inv(eigenvectors)

# Master equation; density matrices are flattened row by row.
one = np.eye(2)
jump_part = np.kron(C, C.conj())
liouvillian = (-1j * (np.kron(H, one) - np.kron(one, H.T)) + jump_part
               - 0.5 * (np.kron(CdC, one) + np.kron(one, CdC.T)))


def master(psi0, t):
    rho0 = np.outer(psi0, psi0.conj()).ravel()
    return (expm(liouvillian * t) @ rho0).reshape(2, 2)


def propagate(psi, tau):
    """Unnormalized evolution without jumps; one state and time per row."""
    amplitudes = psi @ inverse_vectors.T
    phases = np.exp(-1j * np.asarray(tau)[:, None] * eigenvalues)
    return (amplitudes * phases) @ eigenvectors.T


def norm2(psi):
    return np.sum(psi.real**2 + psi.imag**2, axis=1)


def normalized(psi):
    return psi / np.sqrt(norm2(psi))[:, None]


def waiting_time(psi, r, upper):
    """Solve S(tau) = r by bisection, given S(upper) < r."""
    low, high = np.zeros(len(r)), upper.copy()
    for _ in range(40):
        middle = 0.5 * (low + high)
        survives = norm2(propagate(psi, middle)) > r
        low = np.where(survives, middle, low)
        high = np.where(survives, high, middle)
    return 0.5 * (low + high)


def run_trajectories(psi0, number, times, rng):
    """Return normalized states at the given times and final jump counts."""
    horizon = times[-1]
    psi = np.tile(psi0, (number, 1))
    start = np.zeros(number)
    counts = np.zeros(number, dtype=int)
    states = np.empty((len(times), number, 2), dtype=complex)
    active = np.arange(number)
    while active.size:
        r = rng.random(active.size)
        room = horizon - start[active]
        fires = norm2(propagate(psi[active], room)) < r
        wait = np.full(active.size, np.inf)
        wait[fires] = waiting_time(psi[active[fires]], r[fires], room[fires])
        next_jump = start[active] + wait
        for k, t in enumerate(times):
            inside = (start[active] <= t) & (t < next_jump)
            rows = active[inside]
            states[k, rows] = normalized(propagate(psi[rows], t - start[rows]))
        active = active[fires]
        before = propagate(psi[active], wait[fires])
        psi[active] = normalized(before @ C.T)
        start[active] = next_jump[fires]
        counts[active] += 1
    return states, counts


def last_jump_average(weight, psi0, t):
    """Average over trajectories, grouped by time since the last jump."""
    x, w = np.polynomial.legendre.leggauss(120)
    ages, w = 0.5 * t * (x + 1), 0.5 * t * w
    rates = np.array([gamma * master(psi0, t - a)[0, 0].real for a in ages])
    after = weight(propagate(np.tile(ground, (len(ages), 1)), ages))
    never = weight(propagate(psi0[None, :], np.array([t])))[0]
    return never + np.tensordot(w * rates, after, axes=1)


def projector(psi):
    return psi[:, :, None] * psi[:, None, :].conj()


def squared_population(psi):
    return np.abs(psi[:, 0])**4 / norm2(psi)


# Stationary state and mean waiting time, from definition and closed form.
rho_ss = (omega**2 / 4) / (delta**2 + gamma**2 / 4 + omega**2 / 2)
assert abs(master(ground, 80.0)[0, 0].real - rho_ss) < 1e-10
mean_wait = quad(lambda s: norm2(propagate(ground[None, :], [s]))[0],
                 0, 100, limit=300)[0]
assert abs(mean_wait - 1 / (gamma * rho_ss)) < 1e-6

# Survival slope equals minus the jump rate, by finite difference.
test_psi = np.array([[0.6, 0.8j]])
step = 1e-4
slope_S = (norm2(propagate(test_psi, [0.7 + step]))[0]
           - norm2(propagate(test_psi, [0.7 - step]))[0]) / (2 * step)
jump_rate = norm2(propagate(test_psi, [0.7]) @ C.T)[0]
assert abs(slope_S + jump_rate) < 1e-7

# Deterministic equivalence test from a superposition, all matrix elements.
equivalence_error = max(
    np.max(np.abs(last_jump_average(projector, test_psi[0], t)
                  - master(test_psi[0], t))) for t in (1.0, 8.0))
assert equivalence_error < 1e-10

# One draw followed by hand.
r_example = np.array([0.5])
tau_example = waiting_time(ground[None, :], r_example, np.array([8.0]))
before_jump = propagate(ground[None, :], tau_example)
assert abs(norm2(before_jump)[0] - 0.5) < 1e-9
p_before = np.abs(normalized(before_jump)[0, 0])**2
p_after = np.abs(normalized(before_jump @ C.T)[0, 0])**2

# Simulation against the master equation: population and coherence.
rng = np.random.default_rng(7)
number = 2**17
times = np.array([1.0, 2.0, 4.0, 8.0])
states, counts = run_trajectories(ground, number, times, rng)
table, largest_z = [], 0.0
for k, t in enumerate(times):
    exact = master(ground, t)
    population = np.abs(states[k, :, 0])**2
    coherence = states[k, :, 0] * states[k, :, 1].conj()
    for sample, value in ((population, exact[0, 0].real),
                          (coherence.real, exact[0, 1].real),
                          (coherence.imag, exact[0, 1].imag)):
        error = sample.std(ddof=1) / np.sqrt(number)
        largest_z = max(largest_z, abs(sample.mean() - value) / error)
    table.append((t, exact[0, 0].real, population.mean(),
                  population.std(ddof=1) / np.sqrt(number)))
assert largest_z < 4.5

# Jump-number distribution from the counting-field generating function.
horizon = times[-1]
points = 32
rho0 = np.outer(ground, ground.conj()).ravel()
generating = []
for k in range(points):
    factor = np.exp(2j * np.pi * k / points)
    tilted = liouvillian + (factor - 1) * jump_part
    final = expm(tilted * horizon) @ rho0
    generating.append(final[0] + final[3])
count_law = np.fft.fft(generating).real / points
count_seen = np.bincount(counts, minlength=points)[:points] / number
common = count_law > 1e-3
count_error = np.sqrt(count_law[common] * (1 - count_law[common]) / number)
count_z = np.max(np.abs(count_seen - count_law)[common] / count_error)
assert count_z < 4.5

# Trajectory spread predicted without simulation.
exact_p = master(ground, horizon)[0, 0].real
variance = last_jump_average(squared_population, ground, horizon) - exact_p**2
sigma = np.sqrt(variance)
final_p = np.abs(states[-1, :, 0])**2
assert abs(final_p.var(ddof=1) / variance - 1) < 0.02
binary_sigma = np.sqrt(exact_p * (1 - exact_p))
assert sigma < binary_sigma


def batch_rms(sample, size):
    means = sample.reshape(-1, size).mean(axis=1)
    return np.sqrt(np.mean((means - exact_p)**2))


# Measured errors of independent batches against the master equation.
sizes = np.array([16, 64, 256, 1024, 4096])
rms = np.array([batch_rms(final_p, size) for size in sizes])
batches = number // sizes
# The rms from B batches has relative sampling error about 1/sqrt(2B).
relative = np.abs(rms / (sigma / np.sqrt(sizes)) - 1)
assert np.all(relative < 4.5 / np.sqrt(2 * batches))
slope = np.polyfit(np.log(sizes), np.log(rms), 1, w=np.sqrt(2 * batches))[0]
assert abs(slope + 0.5) < 0.04


def fixed_step_average(h, steps):
    """Density matrix averaged over the fixed-step algorithm."""
    K = expm(-1j * H_eff * h)
    rho = np.outer(ground, ground.conj())
    for _ in range(steps):
        rho = K @ rho @ K.conj().T
        rho[1, 1] += 1 - np.trace(rho).real
    return rho


# Stationary time-step bias against its closed form.
stationary = {}
for h in (0.2, 0.1):
    stationary[h] = fixed_step_average(h, round(80 / h))[0, 0].real
    predicted = rho_ss / (1 + gamma * rho_ss * h / 2)
    assert abs(stationary[h] / predicted - 1) < 1e-4

# Fixed-step simulation: more trajectories do not remove the bias.
h = 0.2
steps = round(horizon / h)
K_step = expm(-1j * H_eff * h)
psi = np.tile(ground, (number, 1))
for _ in range(steps):
    trial = psi @ K_step.T
    jumped = rng.random(number) > norm2(trial)
    psi = normalized(trial)
    psi[jumped] = ground
fixed_p = np.abs(psi[:, 0])**2
fixed_mean = fixed_step_average(h, steps)[0, 0].real
bias = fixed_mean - exact_p
fixed_sigma = fixed_p.std(ddof=1)
fixed_error = fixed_sigma / np.sqrt(number)
assert abs(fixed_p.mean() - fixed_mean) < 4.5 * fixed_error
assert abs(fixed_p.mean() - exact_p) > 5 * fixed_error
fixed_rms = np.array([batch_rms(fixed_p, size) for size in sizes])
fixed_law = np.sqrt(bias**2 + fixed_sigma**2 / sizes)
assert np.all(np.abs(fixed_rms / fixed_law - 1) < 4.5 / np.sqrt(2 * batches))
assert fixed_rms[-1] > 2 * fixed_sigma / np.sqrt(sizes[-1])

# Conversion for a model lifetime of 25 ns.
lifetime = 25e-9
gamma_si = 1 / lifetime
gamma_au = gamma_si * physical_constants["atomic unit of time"][0]

print(f"Gamma = {gamma:.1f}, Omega = {omega:.1f}, Delta = {delta:.1f} [Gamma]")
print(f"stationary excited population = {rho_ss:.6f}")
print(f"mean waiting time from g = {mean_wait:.6f} [1/Gamma]")
print(f"max error of last-jump formula = {equivalence_error:.1e}")
print(f"example draw r = {r_example[0]:.2f}")
print(f"  waiting time = {tau_example[0]:.6f} [1/Gamma]")
print(f"  excited population before jump = {p_before:.6f}")
print(f"  excited population after jump = {p_after:.6f}")
print(f"number of trajectories = {number}")
print("Gamma*t, master population, trajectory mean, standard error")
for row in table:
    print("  {:.1f}  {:.6f}  {:.6f}  {:.6f}".format(*row))
print(f"largest deviation, 12 averages = {largest_z:.2f} standard errors")
print("jumps by Gamma*t = 8: count, predicted, simulated probability")
for n in range(7):
    print(f"  {n}  {count_law[n]:.5f}  {count_seen[n]:.5f}")
print(f"largest count deviation = {count_z:.2f} standard errors")
print(f"predicted sigma at Gamma*t = 8: {sigma:.6f}")
print(f"simulated sigma at Gamma*t = 8: {final_p.std(ddof=1):.6f}")
print(f"sigma of yes/no outcomes = {binary_sigma:.6f}")
print("N, batches, measured rms error, sigma/sqrt(N)")
for size, count, value in zip(sizes, batches, rms):
    print(f"  {size}  {count}  {value:.6f}  {sigma / np.sqrt(size):.6f}")
print(f"fitted log-log slope = {slope:.4f}")
print(f"N for rms error 0.001 = {int(np.ceil((sigma / 0.001)**2))}")
for width, value in stationary.items():
    print(f"fixed step {width:.1f} [1/Gamma]: stationary pop. = {value:.6f}")
print(f"bias at Gamma*t = 8, step {h:.1f} [1/Gamma]: {bias:.6f}")
print(f"fixed-step sigma = {fixed_sigma:.6f}")
print("fixed step: N, measured rms error, bias-plus-noise law")
for size, value, law in zip(sizes, fixed_rms, fixed_law):
    print(f"  {size}  {value:.6f}  {law:.6f}")
print(f"model lifetime = {lifetime * 1e9:.1f} ns")
print(f"Gamma = {gamma_au:.4e} Hartree atomic units")
print(f"stationary scattering rate = {rho_ss * gamma:.4f} [Gamma]")
print(f"stationary scattering rate = {rho_ss * gamma_si:.4e} s^-1")
print("checks complete")
```

Printed output:

```
Gamma = 1.0, Omega = 2.0, Delta = 0.5 [Gamma]
stationary excited population = 0.400000
mean waiting time from g = 2.500000 [1/Gamma]
max error of last-jump formula = 6.0e-15
example draw r = 0.50
  waiting time = 1.663689 [1/Gamma]
  excited population before jump = 0.865149
  excited population after jump = 0.000000
number of trajectories = 131072
Gamma*t, master population, trajectory mean, standard error
  1.0  0.446338  0.446501  0.000493
  2.0  0.493668  0.493456  0.000880
  4.0  0.403028  0.403692  0.000741
  8.0  0.401576  0.401829  0.000784
largest deviation, 12 averages = 0.90 standard errors
jumps by Gamma*t = 8: count, predicted, simulated probability
  0  0.03519  0.03428
  1  0.12000  0.11923
  2  0.19823  0.19992
  3  0.25856  0.25834
  4  0.19412  0.19463
  5  0.12794  0.12839
  6  0.05258  0.05182
largest count deviation = 1.78 standard errors
predicted sigma at Gamma*t = 8: 0.283280
simulated sigma at Gamma*t = 8: 0.283672
sigma of yes/no outcomes = 0.490217
N, batches, measured rms error, sigma/sqrt(N)
  16  8192  0.071900  0.070820
  64  2048  0.035880  0.035410
  256  512  0.018183  0.017705
  1024  128  0.008532  0.008852
  4096  32  0.005217  0.004426
fitted log-log slope = -0.4989
N for rms error 0.001 = 80248
fixed step 0.2 [1/Gamma]: stationary pop. = 0.384613
fixed step 0.1 [1/Gamma]: stationary pop. = 0.392157
bias at Gamma*t = 8, step 0.2 [1/Gamma]: -0.015668
fixed-step sigma = 0.287949
fixed step: N, measured rms error, bias-plus-noise law
  16  0.074311  0.073673
  64  0.039127  0.039256
  256  0.024307  0.023862
  1024  0.018541  0.018068
  4096  0.017049  0.016301
model lifetime = 25.0 ns
Gamma = 9.6755e-10 Hartree atomic units
stationary scattering rate = 0.4000 [Gamma]
stationary scattering rate = 1.6000e+07 s^-1
checks complete
```
